# Slater integrals from 4d² term energies and their sensitivity to wrong labels: verification in Python

```python
"""
Result under test: the LS terms of a d^2 configuration obey
    E_T = E0 + a_T*F2/49 + b_T*F4/441,
so that linear least squares on five term energies returns E0, F2, F4,
and exchanging two labels shifts the result by a closed formula.
F2, F4 : Slater integrals of the 4d orbital (eV); E0 : common energy (eV)
a_T, b_T : angular coefficients; gain : matrix taking energies to parameters
hat : projector on the space of energies that the model can reproduce
s : sqrt(residual sum of squares / 2), two degrees of freedom
zeta : spin-orbit constant of 4d (eV)
Example: Cd10+ (4d^2), data from full CI in the 4p and 4d orbitals.
"""
from itertools import combinations, permutations
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from scipy.optimize import linear_sum_assignment
from sympy.physics.wigner import gaunt
from pyscf import gto, scf, ao2mo
from pyscf.fci import cistring, direct_spin1

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
EV_TO_CM = constants.e / (constants.h * constants.c * 100)
TERMS = ["3F", "3P", "1G", "1D", "1S"]
TERM_L = np.array([3, 1, 4, 2, 0])
TERM_S = np.array([1, 1, 0, 0, 0])
a = np.array([-8, 7, 4, -3, 14])
b = np.array([-9, -84, 1, 36, 126])

# ---- angular coefficients from integrals of three spherical harmonics
def angular_c(k):
    table = np.zeros((5, 5))
    for m in range(-2, 3):
        for n in range(-2, 3):
            value = float(gaunt(2, k, 2, -m, m - n, n))
            table[m + 2, n + 2] = ((-1) ** m * value
                                   * np.sqrt(4 * np.pi / (2 * k + 1)))
    return table


def sector_sum(c, total_m, total_spin):
    """Sum of determinant energies at fixed M_L and M_S."""
    states = [(m, s) for m in range(-2, 3) for s in (0.5, -0.5)]
    total = 0.0
    for (m, s), (n, t) in combinations(states, 2):
        if m + n == total_m and s + t == total_spin:
            total += c[m + 2, m + 2] * c[n + 2, n + 2]
            if s == t:
                total -= c[m + 2, n + 2] ** 2
    return total


for k, scale, expected in ((2, 7, a), (4, 21, b)):
    c = angular_c(k) * scale
    e3f = sector_sum(c, 3, 1)
    e3p = sector_sum(c, 1, 1) - e3f
    e1g = sector_sum(c, 4, 0)
    e1d = sector_sum(c, 2, 0) - e3f - e1g
    e1s = sector_sum(c, 0, 0) - e3f - e3p - e1g - e1d
    assert np.allclose([e3f, e3p, e1g, e1d, e1s], expected, atol=1e-9)
    diagonal = [round(c[m + 2, m + 2]) for m in (2, 1, 0)]
    squares = [round(c[m + 2, n + 2] ** 2)
               for m, n in ((2, 1), (2, 0), (2, -1), (2, -2), (1, 0), (1, -1))]
    print(f"{scale}c{k}(m,m), m=2,1,0: {diagonal}")
    print(f"({scale}c{k})^2 for 21,20,2-1,2-2,10,1-1: {squares}")

# ---- closed-shell core, 4d orbital and its Slater integrals
def solve_core(ratio, counts):
    basis = [[l, [0.3 * ratio ** i, 1.0]]
             for l, count in enumerate(counts) for i in range(count)]
    mol = gto.M(atom="Cd 0 0 0", charge=12, spin=0, basis={"Cd": basis},
                verbose=0)
    mf = scf.RHF(mol).sfx2c1e()
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf._eri = mol.intor("int2e", aosym="s8")
    mf.kernel()
    assert mf.converged
    energy = mf.mo_energy
    assert np.ptp(energy[15:18]) < 1e-5 and np.ptp(energy[18:23]) < 1e-5
    assert energy[23] - energy[22] > 0.05
    return mol, mf


def radial_data(mol, mf):
    r = np.exp(np.linspace(np.log(1e-5), np.log(12.0), 5000))
    direction = np.array([0.36, 0.48, 0.80])
    orbitals = mol.eval_gto("GTOval_sph", r[:, None] * direction) @ mf.mo_coeff
    p2 = 4 * np.pi / 5 * r ** 2 * np.sum(orbitals[:, 18:23] ** 2, axis=1)
    core = 8 * np.pi * r ** 2 * np.sum(orbitals[:, :18] ** 2, axis=1)
    x = np.log(r)
    slater = []
    for k in (0, 2, 4):
        inner = cumulative_trapezoid(p2 * r ** (k + 1), x, initial=0)
        slater.append(2 * HARTREE * trapezoid(p2 * inner / r ** k, x))
    return r, p2, core, np.array(slater)


mol_coarse, mf_coarse = solve_core(2.8, (14, 11, 8))
slater_coarse = radial_data(mol_coarse, mf_coarse)[3]
del mol_coarse, mf_coarse
mol, mf = solve_core(2.3, (17, 13, 10))
r, p2, core_density, slater = radial_data(mol, mf)
F0_orb, F2_orb, F4_orb = slater
x = np.log(r)
assert abs(trapezoid(p2 * r, x) - 1) < 1e-4
assert abs(trapezoid(core_density * r, x) - 36) < 1e-2
assert np.max(np.abs(slater_coarse / slater - 1)) < 0.01
print(f"Cd10+ 4d mean radius (unrelaxed orbital): {trapezoid(p2 * r * r, x):.4f} bohr")
print(f"orbital F0, F2, F4: {F0_orb:.4f} {F2_orb:.4f} {F4_orb:.4f} eV")
print("coarser basis F2, F4: "
      f"{slater_coarse[1]:.4f} {slater_coarse[2]:.4f} eV")

# ---- full CI: eight electrons in 4p (3 orbitals) and 4d (5 orbitals)
frozen = mf.mo_coeff[:, :15]
active = mf.mo_coeff[:, 15:23]
coulomb, exchange = mf.get_jk(mol, 2 * frozen @ frozen.T)
h_active = active.T @ (mf.get_hcore() + coulomb - exchange / 2) @ active
eri = ao2mo.restore(1, ao2mo.kernel(mf._eri, active), 8)
address, hamiltonian = direct_spin1.pspace(h_active, eri, 8, (4, 4), np=4900)
p_count = np.array([bin(int(string) & 7).count("1")
                    for string in cistring.make_strings(range(8), 4)])
p_electrons = p_count[address // 70] + p_count[address % 70]


def groups_of(values, tolerance):
    cuts = np.where(np.diff(values) > tolerance)[0] + 1
    return np.split(np.arange(len(values)), cuts)


def identify_terms(values):
    """Labels follow from the orbital degeneracy 2L+1, all different."""
    found = {len(g): values[g].mean() for g in groups_of(values, 1e-5)}
    assert sorted(found) == [1, 3, 5, 7, 9]
    return np.array([found[2 * L + 1] for L in TERM_L]) * HARTREE


single = np.where(p_electrons == 6)[0]
pure = identify_terms(np.linalg.eigvalsh(hamiltonian[np.ix_(single, single)]))
pure -= pure[0]
formula = a * F2_orb / 49 + b * F4_orb / 441
assert np.allclose(pure, formula - formula[0], atol=2e-3)

even = np.where(p_electrons % 2 == 0)[0]
ci_values, ci_vectors = eigh(hamiltonian[np.ix_(even, even)],
                             subset_by_index=[0, 24])
data = identify_terms(ci_values)
data -= data[0]
weight = np.sum(ci_vectors[p_electrons[even] == 6] ** 2, axis=0)
del hamiltonian, ci_vectors
print(f"CI determinants of even parity: {len(even)}")
print(f"4d^2 weight in CI, min and max: {weight.min():.4f} {weight.max():.4f}")

# ---- least squares
design = np.column_stack([np.ones(5), a / 49, b / 441])
gain = np.linalg.inv(design.T @ design) @ design.T
hat = design @ gain


def fit(energies):
    solution = np.linalg.lstsq(design, energies, rcond=None)[0]
    residual = energies - design @ solution
    return solution, residual, np.sqrt(residual @ residual / 2)


best, residual, s_true = fit(data)
ac, bc = a - a.mean(), b - b.mean()
Saa, Sbb, Sab = ac @ ac, bc @ bc, ac @ bc
determinant = Saa * Sbb - Sab ** 2
F2_closed = 49 * (Sbb * (ac @ data) - Sab * (bc @ data)) / determinant
F4_closed = 441 * (Saa * (bc @ data) - Sab * (ac @ data)) / determinant
assert np.allclose(best[1:], [F2_closed, F4_closed], atol=1e-9)
recovered, _, s_pure = fit(pure)
assert np.allclose(recovered[1:], [F2_orb, F4_orb], atol=0.01)
assert s_pure < 2e-3

error_gain = np.sqrt(np.diag(np.linalg.inv(design.T @ design)))
noise = np.random.default_rng(7).normal(size=(5, 200000))
sampled = np.linalg.lstsq(design, noise, rcond=None)[0].std(axis=1)
assert np.allclose(sampled, error_gain, rtol=0.01)

print(f"sums Saa, Sbb, Sab: {Saa:.1f} {Sbb:.1f} {Sab:.1f}; D: {determinant:.0f}")
print("term: pure, CI, residual (eV), leverage")
for i, term in enumerate(TERMS):
    print(f"{term}: {pure[i]:.4f} {data[i]:.4f} {residual[i]:+.4f} {hat[i, i]:.4f}")
print(f"fit to pure terms F2, F4: {recovered[1]:.4f} {recovered[2]:.4f} eV")
print(f"fit to CI E0, F2, F4: {best[0]:.4f} {best[1]:.4f} {best[2]:.4f} eV")
print(f"same F2, F4: {best[1] * EV_TO_CM:.0f} {best[2] * EV_TO_CM:.0f} cm^-1")
print(f"fit/orbital F2, F4: {best[1] / F2_orb:.4f} {best[2] / F4_orb:.4f}")
print(f"residual scale s: {s_true:.4f} eV")
print(f"error gain F2, F4: {error_gain[1]:.4f} {error_gain[2]:.4f} (eV per eV)")
no_1s = np.linalg.lstsq(design[:4], data[:4], rcond=None)[0]
print(f"fit without 1S F2, F4: {no_1s[1]:.4f} {no_1s[2]:.4f} eV")
print(f"1S predicted by that fit: {design[4] @ no_1s:.4f} eV")

# ---- exchanged term labels
print("exchange: F2, F4, s (eV), visibility")
for p, q in combinations(range(5), 2):
    wrong = data.copy()
    wrong[[p, q]] = wrong[[q, p]]
    refit, new_residual, s_wrong = fit(wrong)
    step = np.zeros(5)
    step[p], step[q] = 1, -1
    gap = data[q] - data[p]
    unseen = step - hat @ step
    assert np.allclose(refit, best + gap * (gain @ step), atol=1e-9)
    assert np.allclose(new_residual, residual + gap * unseen, atol=1e-9)
    visibility = np.linalg.norm(unseen)
    assert visibility > 0.3
    print(f"{TERMS[p]}-{TERMS[q]}: {refit[1]:.3f} {refit[2]:.3f} "
          f"{s_wrong:.4f} {visibility:.4f}")

wrong_fits = []
for order in permutations(range(5)):
    if order != (0, 1, 2, 3, 4):
        parameters, _, s_order = fit(data[list(order)])
        allowed = 0 < parameters[2] < parameters[1]
        wrong_fits.append((s_order, allowed, order))
better = [item for item in wrong_fits if item[0] < s_true]
better_allowed = [item for item in better if item[1]]
lowest = min(item for item in wrong_fits if item[1])
print(f"wrong labellings with smaller s: {len(better)} of {len(wrong_fits)}")
print(f"of these with 0<F4<F2: {len(better_allowed)}")
print(f"lowest s of a wrong one with 0<F4<F2: {lowest[0]:.4f} eV")
print("its energies, in term order, are those of: "
      + " ".join(TERMS[i] for i in lowest[2]))

# ---- spin-orbit coupling in the 45 states of 4d^2
enclosed = 48 - cumulative_trapezoid((core_density + p2) * r, x, initial=0)
zeta = (HARTREE * constants.fine_structure ** 2 / 2
        * trapezoid(p2 * enclosed / r ** 2, x))
d_orbitals = mf.mo_coeff[:, 18:23]
L = np.array([-1j * d_orbitals.T @ m @ d_orbitals
              for m in mol.intor("int1e_cg_irxp", comp=3)])
# The overall sign is fixed by the commutation rule [Lx, Ly] = i Lz.
commutator = L[0] @ L[1] - L[1] @ L[0]
L = L * np.sign((np.trace(commutator @ L[2]) / 1j).real)
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2], atol=1e-6)
spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
L_one = [np.kron(m, np.eye(2)) for m in L]
S_one = [np.kron(np.eye(5), m) for m in spin]

antisymmetric = np.zeros((100, 45))
for column, (p, q) in enumerate(combinations(range(10), 2)):
    antisymmetric[10 * p + q, column] = np.sqrt(0.5)
    antisymmetric[10 * q + p, column] = -np.sqrt(0.5)


def two_electron(one):
    both = np.kron(one, np.eye(10)) + np.kron(np.eye(10), one)
    return antisymmetric.T @ both @ antisymmetric


L_tot = [two_electron(m) for m in L_one]
S_tot = [two_electron(m) for m in S_one]
L2 = sum(m @ m for m in L_tot)
S2 = sum(m @ m for m in S_tot)
J2 = sum((m + n) @ (m + n) for m, n in zip(L_tot, S_tot))
spin_orbit = two_electron(sum(m @ n for m, n in zip(L_one, S_one)))
repulsion = np.einsum("ikjl,st,uv->isjuktlv", eri[3:, 3:, 3:, 3:],
                      np.eye(2), np.eye(2)).reshape(100, 100) * HARTREE
values, vectors = np.linalg.eigh(antisymmetric.T @ repulsion @ antisymmetric)
nearest = np.argmin(np.abs(values[:, None] - (F0_orb + formula)), axis=1)
projectors = []
for i in range(5):
    u = vectors[:, nearest == i]
    size = (2 * TERM_L[i] + 1) * (2 * TERM_S[i] + 1)
    assert u.shape[1] == size
    P = u @ u.T
    assert abs(np.trace(P @ L2) / size - TERM_L[i] * (TERM_L[i] + 1)) < 1e-5
    assert abs(np.trace(P @ S2) / size - TERM_S[i] * (TERM_S[i] + 1)) < 1e-5
    assert abs(np.trace(P @ spin_orbit)) < 1e-6
    projectors.append(P)

effective = sum(E * P for E, P in zip(data, projectors)) + zeta * spin_orbit
values, vectors = np.linalg.eigh(effective)
levels = groups_of(values, 1e-5)
assert len(levels) == 9
labels = [(i, J) for i in range(5)
          for J in range(abs(TERM_L[i] - TERM_S[i]), TERM_L[i] + TERM_S[i] + 1)]
level_energy, level_J, level_weight = [], [], []
for g in levels:
    u = vectors[:, g]
    J = (len(g) - 1) // 2
    assert abs(np.trace(u.conj().T @ J2 @ u).real / len(g) - J * (J + 1)) < 1e-4
    level_energy.append(values[g].mean())
    level_J.append(J)
    level_weight.append([np.trace(u.conj().T @ P @ u).real / len(g)
                         for P in projectors])
cost = np.array([[-w[i] if J == JJ else 10.0 for i, JJ in labels]
                 for w, J in zip(level_weight, level_J)])
rows, columns = linear_sum_assignment(cost)
assigned = {labels[c]: level_energy[n] for n, c in zip(rows, columns)}


def term_means(table):
    means = np.zeros(5)
    for i in range(5):
        members = [(2 * J + 1, E) for (t, J), E in table.items() if t == i]
        means[i] = sum(g * E for g, E in members) / sum(g for g, E in members)
    return means


print(f"4d spin-orbit constant zeta (estimate): {zeta:.4f} eV")
print("level: energy (eV) above lowest; weights 3F 3P 1G 1D 1S")
for n, c in zip(rows, columns):
    i, J = labels[c]
    shares = " ".join(f"{w:.3f}" for w in np.abs(level_weight[n]))
    print(f"{TERMS[i]}{J}: {level_energy[n] - level_energy[0]:.4f}; {shares}")
mean_fit, _, s_mean = fit(term_means(assigned))
swapped = dict(assigned)
swapped[(1, 2)], swapped[(3, 2)] = assigned[(3, 2)], assigned[(1, 2)]
swap_fit, _, s_swap = fit(term_means(swapped))
level_gap = assigned[(3, 2)] - assigned[(1, 2)]
level_step = level_gap * np.array([0, 5 / 9, 0, -1, 0])
assert np.allclose(swap_fit, mean_fit + gain @ level_step, atol=1e-9)
print(f"level means F2, F4, s: {mean_fit[1]:.4f} {mean_fit[2]:.4f} {s_mean:.4f} eV")
print("3P2-1D2 exchanged F2, F4, s: "
      f"{swap_fit[1]:.4f} {swap_fit[2]:.4f} {s_swap:.4f} eV")
print("no test failed")
```

Output:

```
7c2(m,m), m=2,1,0: [-2, 1, 2]
(7c2)^2 for 21,20,2-1,2-2,10,1-1: [6, 4, 0, 0, 1, 6]
21c4(m,m), m=2,1,0: [1, -4, 6]
(21c4)^2 for 21,20,2-1,2-2,10,1-1: [5, 15, 35, 70, 30, 40]
Cd10+ 4d mean radius (unrelaxed orbital): 0.9590 bohr
orbital F0, F2, F4: 25.4868 13.2856 8.9769 eV
coarser basis F2, F4: 13.2393 8.9478 eV
CI determinants of even parity: 2450
4d^2 weight in CI, min and max: 0.9783 0.9849
sums Saa, Sbb, Sab: 294.8 23330.0 948.0; D: 5978980
term: pure, CI, residual (eV), leverage
3F: 0.0000 0.0000 -0.0865 0.6024
3P: 2.5403 2.3751 -0.1137 0.8729
1G: 3.4572 3.4945 +0.2952 0.2189
1D: 2.2717 2.0634 -0.0148 0.3956
1S: 8.7129 7.6981 -0.0801 0.9102
fit to pure terms F2, F4: 13.2856 8.9768 eV
fit to CI E0, F2, F4: 2.2014 12.0158 7.5030 eV
same F2, F4: 96914 60516 cm^-1
fit/orbital F2, F4: 0.9044 0.8358
residual scale s: 0.2389 eV
error gain F2, F4: 3.0608 3.0966 (eV per eV)
fit without 1S F2, F4: 13.1494 8.9763 eV
1S predicted by that fit: 8.5899 eV
exchange: F2, F4, s (eV), visibility
3F-3P: 3.820 13.867 1.2239 0.6985
3F-1G: 4.270 9.675 2.7760 1.2129
3F-1D: 10.765 6.205 1.9745 1.3689
3F-1S: -12.291 -3.252 2.1424 0.3933
3P-1G: 13.397 5.199 0.7460 1.2360
3P-1D: 11.129 8.534 0.3364 0.7206
3P-1S: 13.576 -14.198 1.1414 0.3171
1G-1D: 9.711 9.293 1.1507 1.2926
1G-1S: 8.061 -0.983 3.5430 1.1117
1D-1S: -2.359 3.174 3.9541 0.9788
wrong labellings with smaller s: 0 of 119
of these with 0<F4<F2: 0
lowest s of a wrong one with 0<F4<F2: 0.3364 eV
its energies, in term order, are those of: 3F 1D 1G 3P 1S
4d spin-orbit constant zeta (estimate): 0.4772 eV
level: energy (eV) above lowest; weights 3F 3P 1G 1D 1S
3F2: 0.0000; 0.943 0.002 0.000 0.055 0.000
3F3: 0.8940; 1.000 0.000 0.000 0.000 0.000
3F4: 1.7687; 0.973 0.000 0.027 0.000 0.000
3P0: 2.8037; 0.000 0.964 0.000 0.000 0.036
1D2: 2.8601; 0.045 0.361 0.000 0.593 0.000
3P1: 3.2691; 0.000 1.000 0.000 0.000 0.000
3P2: 4.2603; 0.012 0.637 0.000 0.352 0.000
1G4: 4.7067; 0.027 0.000 0.973 0.000 0.000
1S0: 9.0574; 0.000 0.036 0.000 0.000 0.964
level means F2, F4, s: 13.3120 6.9006 0.2711 eV
3P2-1D2 exchanged F2, F4, s: 10.3030 10.0243 0.6418 eV
no test failed
```
